# Resistance of a circular constriction between two half-spaces: verification in Python

```python
"""
Result under test: two half-spaces of resistivity rho, joined through a
circular hole of radius a in a thin insulating screen, have the resistance
    R = rho / (2 a).
Symbols: V total voltage, I total current, phi potential (+V/2 far below,
-V/2 far above), r distance from the axis, z height above the screen.
Oblate spheroidal coordinates xi (any real), eta (0 to 1):
    z = a xi eta,   r = a sqrt((1 + xi^2)(1 - eta^2)).
Dimensionless tests use rho = a = V = 1. The example is a gold relay contact
with rough typical inputs; electron formulas use atomic units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipe, ellipk

# ---- Metric and Laplacian by symbolic differentiation ----
xi, eta, az, rad = sp.symbols("xi eta az a", positive=True)
r_sym = rad * sp.sqrt((1 + xi**2) * (1 - eta**2))
z_sym = rad * xi * eta
position = sp.Matrix([r_sym * sp.cos(az), r_sym * sp.sin(az), z_sym])
jac = position.jacobian([xi, eta, az])
metric = jac.T * jac
expected = sp.diag(rad**2 * (xi**2 + eta**2) / (1 + xi**2),
                   rad**2 * (xi**2 + eta**2) / (1 - eta**2), r_sym**2)
assert all(sp.simplify(entry) == 0 for entry in (metric - expected))

# The Cartesian Laplacian of r^2 z^2 is 4 z^2 + 2 r^2.
trial = r_sym**2 * z_sym**2
lap_spheroidal = (sp.diff((1 + xi**2) * sp.diff(trial, xi), xi)
                  + sp.diff((1 - eta**2) * sp.diff(trial, eta), eta)
                  ) / (rad**2 * (xi**2 + eta**2))
assert sp.simplify(lap_spheroidal - 4 * z_sym**2 - 2 * r_sym**2) == 0


# ---- Derived potential evaluated at Cartesian points ----
def potential(x, y, z):
    s = x * x + y * y + z * z
    root = np.sqrt((s - 1)**2 + 4 * z * z)
    if s < 1:
        xi_value = z / np.sqrt((1 - s + root) / 2)
    else:
        xi_value = np.copysign(np.sqrt((s - 1 + root) / 2), z)
    return -np.arctan(xi_value) / np.pi


def laplacian(func, point, h=5e-4):
    total = -6 * func(*point)
    for step in np.eye(3) * h:
        total += func(*(point + step)) + func(*(point - step))
    return total / h**2


def gradient(func, point, h=5e-4):
    return np.array([(func(*(point + step)) - func(*(point - step))) / (2 * h)
                     for step in np.eye(3) * h])


def heat_rise(x, y, z):
    """Temperature rise for kappa * rho = 1."""
    return (0.25 - potential(x, y, z)**2) / 2


for point in (np.array([0.7, 0.4, 0.5]), np.array([1.2, -0.5, -0.8])):
    assert abs(laplacian(potential, point)) < 2e-5
    joule = np.sum(gradient(potential, point)**2)
    assert joule > 1e-3
    assert abs(laplacian(heat_rise, point) + joule) < 2e-5

# Current density in the hole, by differencing across the plane z = 0.
for radius in (0.0, 0.6, 0.9):
    j_hole = -gradient(potential, np.array([radius, 0.0, 0.0]), 1e-5)[2]
    assert abs(j_hole * np.pi * np.sqrt(1 - radius**2) - 1) < 1e-5


# Current through a hemisphere of radius 3 a, which is not a coordinate surface.
def hemisphere_flux(theta, big=3.0, h=1e-4):
    def along(distance):
        return potential(distance * np.sin(theta), 0.0,
                         distance * np.cos(theta))
    slope = (along(big + h) - along(big - h)) / (2 * h)
    return -2 * np.pi * big**2 * np.sin(theta) * slope


flux = quad(hemisphere_flux, 0, np.pi / 2, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(flux - 2) < 1e-5


# ---- Independent solution: rings of unknown current density in the hole ----
def disc_integral(r, c):
    """Integral of 1/distance over a disc of radius c, seen in its plane."""
    if c == 0:
        return 0.0
    if r < c:
        return 4 * c * ellipe((r / c)**2)
    m = (c / r)**2
    return 4 * r * (ellipe(m) - (1 - m) * ellipk(m))


def solve_rings(count):
    edges = np.sin(np.linspace(0, np.pi / 2, count + 1))
    centres = np.sin((np.arange(count) + 0.5) * np.pi / (2 * count))
    discs = np.array([[disc_integral(r, c) for c in edges] for r in centres])
    matrix = np.diff(discs, axis=1) / (2 * np.pi)
    density = np.linalg.solve(matrix, np.full(count, 0.5))
    return edges, density, density * np.pi * np.diff(edges**2)


ring_counts = (100, 200, 400)
ring_resistance = []
for count in ring_counts:
    edges, density, ring_current = solve_rings(count)
    ring_resistance.append(1 / ring_current.sum())
ring_error = np.abs(np.array(ring_resistance) - 0.5)
assert ring_error[-1] < 1.5e-3
assert ring_error[0] > 1.7 * ring_error[1] > 1.7**2 * ring_error[2]

cumulative = np.concatenate([[0], np.cumsum(ring_current)])
outer_rings = 1 - np.interp(0.9, edges, cumulative) / cumulative[-1]
outer_formula = np.sqrt(1 - 0.9**2)
assert abs(outer_rings - outer_formula) < 5e-3


def remaining_drop(z):
    """Part of one side's drop still beyond height z, from the rings."""
    return 2 * np.sum(density * np.diff(np.sqrt(z**2 + edges**2)))


for height in (0.5, 1.0, 3.0):
    assert abs(remaining_drop(height)
               - 2 / np.pi * np.arctan(1 / height)) < 3e-3
electrode_ratio = 200.0
assert abs(remaining_drop(electrode_ratio)
           * np.pi * electrode_ratio / 2 - 1) < 5e-3

# ---- Example inputs (rough typical values for a gold relay contact) ----
rho = 2.2e-8                 # ohm m
a = 5e-6                     # m
current = 1.0                # A
temperature = 300.0          # K
hot_temperature = 400.0      # K
carrier_density = 6e28       # 1/m^3
electrode_radius = 1e-3      # m
film_thickness = 0.5e-9      # m
barrier_ev = 2.0             # eV above the Fermi level

resistance = rho / (2 * a)
voltage = current * resistance
area = np.pi * a**2
mean_density = current / area
centre_density = voltage / (np.pi * rho * a)
electrode_change = 2 * a / (np.pi * electrode_radius)

# ---- Ballistic (Sharvin) resistance, free electrons in atomic units ----
# Its ratio to rho / (2 a) gives only the order of the ballistic correction.
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
resistance_au = const.hbar / const.e**2
n_au = carrier_density * bohr**3
k_fermi = (3 * np.pi**2 * n_au)**(1 / 3)
fermi_energy = k_fermi**2 / 2
rho_au = rho / (resistance_au * bohr)
path_au = k_fermi / (n_au * rho_au)
path = path_au * bohr
sharvin = 4 * rho * path / (3 * np.pi * a**2)
angular = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t), 0, np.pi / 2)[0]
ballistic_per_area = 2 * k_fermi**2 * angular / (2 * np.pi)**3
sharvin_count = resistance_au / (ballistic_per_area * area / bohr**2)
assert abs(sharvin_count / sharvin - 1) < 1e-8

# ---- Self-heating ----
lorenz_integral = quad(lambda x: x**2 / (4 * np.cosh(x / 2)**2), -40, 40)[0]
assert abs(lorenz_integral - np.pi**2 / 3) < 1e-7
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
heating = voltage**2 / (8 * lorenz * temperature)
hot_change = hot_temperature / temperature - 1

# ---- Tunnelling film: rectangular barrier, zero temperature ----
# Electrons keep the free mass in the film, and the image force is left out.
# A smaller mass, the image force or 0.1 nm of thickness can each change the
# film resistance severalfold.
thickness_au = film_thickness / bohr
barrier_top = fermi_energy + barrier_ev / hartree_ev


def transmission(energy):
    kappa = np.sqrt(2 * (barrier_top - energy))
    numerator = 4 * energy * (barrier_top - energy)
    return numerator / (numerator + barrier_top**2
                        * np.sinh(kappa * thickness_au)**2)


def matched_transmission(energy):
    """Match waves and slopes at both faces of the barrier."""
    k = np.sqrt(2 * energy)
    q = np.sqrt(2 * (barrier_top - energy))
    up, down = np.exp(q * thickness_au), np.exp(-q * thickness_au)
    system = np.array([[1, -1, -1, 0],
                       [-1j * k, -q, q, 0],
                       [0, up, down, -1],
                       [0, q * up, -q * down, -1j * k]], dtype=complex)
    source = np.array([-1, -1j * k, 0, 0], dtype=complex)
    return abs(np.linalg.solve(system, source)[3])**2


for fraction in (0.3, 0.8, 1.0):
    energy = fraction * fermi_energy
    assert abs(matched_transmission(energy) / transmission(energy) - 1) < 1e-7
transmission_area = quad(transmission, 0, fermi_energy,
                         epsabs=1e-14, epsrel=1e-9)[0]
film_per_area = transmission_area / (2 * np.pi**2)
film_specific = resistance_au * bohr**2 / film_per_area
film_resistance = film_specific / area
equal_film = resistance * area

# ---- Printed results ----
print("TESTS IN UNITS rho = a = V = 1")
print(f"Current through hemisphere of radius 3a: {flux:.6f}")
for count, value in zip(ring_counts, ring_resistance):
    print(f"Resistance from {count} rings, in rho/a: {value:.6f}")
print(f"Last ring-refinement shift, in rho/a: "
      f"{ring_resistance[-1] - ring_resistance[-2]:.2e}")
print(f"Current fraction outside 0.9a, rings: {outer_rings:.4f}")
print(f"Current fraction outside 0.9a, formula: {outer_formula:.4f}")
print(f"One-side drop left beyond z=a, rings: {remaining_drop(1.0):.4f}")
print("GOLD RELAY CONTACT, ROUGH INPUTS")
print(f"Resistivity: {rho * 1e8:.2f} microohm cm")
print(f"Hole radius: {a * 1e9:.0f} nm")
print(f"Current: {current:.2f} A")
print(f"Temperature: {temperature:.0f} K")
print(f"Carrier density: {carrier_density * 1e-6:.1e} per cm3")
print(f"Electrode radius: {electrode_radius * 1e3:.1f} mm")
print("MAIN RESULTS")
print(f"Constriction resistance: {resistance * 1e3:.4f} milliohm")
print(f"Same, atomic units: {resistance / resistance_au:.4e} hbar/e^2")
print(f"Resistance of each side: {resistance * 500:.4f} milliohm")
print(f"Voltage: {voltage * 1e3:.4f} mV")
print(f"Mean current density in hole: {mean_density * 1e-10:.4f} MA/cm2")
print(f"Current density at centre: {centre_density * 1e-10:.4f} MA/cm2")
print("NEGLECTED EFFECTS")
print(f"Finite electrodes lower R by: {100 * electrode_change:.3f} percent")
print(f"Mean free path: {path * 1e9:.2f} nm")
print(f"Ballistic (Sharvin) resistance: {sharvin * 1e3:.5f} milliohm")
print(f"Sharvin / constriction: {100 * sharvin / resistance:.3f} percent")
print(f"Lorenz number: {lorenz:.4e} V2/K2")
print(f"Largest self-heating: {heating:.4f} K")
print(f"Hotter temperature of use: {hot_temperature:.0f} K")
print(f"Rise of R there, rho prop. to T: {100 * hot_change:.1f} percent")
print(f"Film thickness: {film_thickness * 1e9:.2f} nm")
print(f"Film barrier above Fermi level: {barrier_ev:.2f} eV")
print(f"Free-electron Fermi energy: {fermi_energy * hartree_ev:.3f} eV")
print(f"Film transmission at Fermi energy: {transmission(fermi_energy):.3e}")
print(f"Film specific resistance: {film_specific * 1e4:.3e} ohm cm2")
print(f"Film resistance over hole: {film_resistance * 1e3:.3f} milliohm")
print(f"Film / constriction: {film_resistance / resistance:.2f}")
print(f"Film value that equals constriction: {equal_film * 1e4:.3e} ohm cm2")
print("checks complete")
```

Running it gives:

```
TESTS IN UNITS rho = a = V = 1
Current through hemisphere of radius 3a: 2.000000
Resistance from 100 rings, in rho/a: 0.500000
Resistance from 200 rings, in rho/a: 0.500000
Resistance from 400 rings, in rho/a: 0.500000
Last ring-refinement shift, in rho/a: -3.43e-09
Current fraction outside 0.9a, rings: 0.4359
Current fraction outside 0.9a, formula: 0.4359
One-side drop left beyond z=a, rings: 0.5000
GOLD RELAY CONTACT, ROUGH INPUTS
Resistivity: 2.20 microohm cm
Hole radius: 5000 nm
Current: 1.00 A
Temperature: 300 K
Carrier density: 6.0e+22 per cm3
Electrode radius: 1.0 mm
MAIN RESULTS
Constriction resistance: 2.2000 milliohm
Same, atomic units: 5.3551e-07 hbar/e^2
Resistance of each side: 1.1000 milliohm
Voltage: 2.2000 mV
Mean current density in hole: 1.2732 MA/cm2
Current density at centre: 0.6366 MA/cm2
NEGLECTED EFFECTS
Finite electrodes lower R by: 0.318 percent
Mean free path: 37.69 nm
Ballistic (Sharvin) resistance: 0.01408 milliohm
Sharvin / constriction: 0.640 percent
Lorenz number: 2.4430e-08 V2/K2
Largest self-heating: 0.0825 K
Hotter temperature of use: 400 K
Rise of R there, rho prop. to T: 33.3 percent
Film thickness: 0.50 nm
Film barrier above Fermi level: 2.00 eV
Free-electron Fermi energy: 5.589 eV
Film transmission at Fermi energy: 2.214e-03
Film specific resistance: 3.936e-08 ohm cm2
Film resistance over hole: 50.116 milliohm
Film / constriction: 22.78
Film value that equals constriction: 1.728e-09 ohm cm2
checks complete
```
